# Why Silicon and Carbon Vacancies in SiC Choose Different Spins: verification in Python

```python
"""Spin state of four dangling bonds around a vacancy in SiC.

Result under test: with five electrons on a regular tetrahedron of orbitals
(hopping -t, on-site repulsion U) the quartet lies below the lowest doublet by
    gap = U/2 + 2t - sqrt(U^2/4 + U t + 4 t^2),
while a pairing distortion lowers the doublet by about 2W, W = (beta t)^2 / K,
when U is small.  Compact bonds (small t, large U) stay high spin; extended
bonds (large t, small U) can pair.
Symbols: beta = relative decay of hopping per length, K = spring constant per
atom, V = repulsion between sites, kx = direct exchange between sites.
Energies in eV, lengths in angstrom.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from pyscf import gto, dft, ao2mo, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10

# ---------- many-electron operators on four sites with spin ----------
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])


def annihilator(mode):
    out = np.eye(1)
    for m in range(8):
        factor = parity if m < mode else (lower if m == mode else np.eye(2))
        out = np.kron(out, factor)
    return out


c = [annihilator(m) for m in range(8)]          # site + 4*spin
num = [a.T @ a for a in c]
site_n = [num[i] + num[i + 4] for i in range(4)]
total_n = sum(num)
spin_z = 0.5 * (sum(num[:4]) - sum(num[4:]))
spin_plus = sum(c[i].T @ c[i + 4] for i in range(4))
spin_sq = spin_plus.T @ spin_plus + spin_z @ spin_z + spin_z
edges = list(itertools.combinations(range(4), 2))
bond_ops = []
for i, j in edges:
    hop = c[i].T @ c[j] + c[i + 4].T @ c[j + 4]
    bond_ops.append(hop + hop.T)
double_occ = sum(num[i] @ num[i + 4] for i in range(4))
inter_n = sum(site_n[i] @ site_n[j] for i, j in edges)
# direct exchange integral (ij|ij): spin exchange and pair hopping together
exchange = sum(0.5 * (b @ b - site_n[i] - site_n[j])
               for b, (i, j) in zip(bond_ops, edges))


def make_sector(n_el, spin):
    keep = np.where((np.abs(np.diag(total_n) - n_el) < 1e-9)
                    & (np.abs(np.diag(spin_z) - spin) < 1e-9))[0]
    cut = np.ix_(keep, keep)
    # the penalty removes states of higher total spin from the low end
    penalty = 50 * (spin_sq[cut] - spin * (spin + 1) * np.eye(len(keep)))
    return dict(B=np.array([b[cut] for b in bond_ops]), D=double_occ[cut],
                NN=inter_n[cut], X=exchange[cut], P=penalty)


doublet, quartet = make_sector(5, 0.5), make_sector(5, 1.5)
singlet, triplet = make_sector(4, 0.0), make_sector(4, 1.0)


def ground(sec, hop, U, kx=0.0, V=0.0):
    H = (U * sec["D"] + sec["P"] + kx * sec["X"] + V * sec["NN"]
         - np.tensordot(hop, sec["B"], 1))
    w, v = np.linalg.eigh(H)
    g = v[:, 0]
    return w[0], (sec["B"] @ g) @ g


# ---------- geometry and lattice response ----------
bond_length = 1.89
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
sites = bond_length * corners / np.sqrt(3)
distance = np.linalg.norm(sites[0] - sites[1])
stretch = np.zeros((6, 12))
for k, (i, j) in enumerate(edges):
    unit = (sites[i] - sites[j]) / distance
    stretch[k, 3*i:3*i+3] = unit
    stretch[k, 3*j:3*j+3] = -unit
no_breathing = np.eye(6) - np.ones((6, 6)) / 6
shape = no_breathing @ stretch
compliance = shape @ shape.T
assert np.allclose(np.linalg.eigvalsh(compliance), [0, 1, 1, 2, 2, 2])


def relax(sec, t, beta, U, K, kx=0.0):
    """Lowest energy over shape distortions, and the six edge changes."""
    rng = np.random.default_rng(3)
    slope, best = beta * t, (np.inf, None)
    for _ in range(10):
        b, previous = rng.normal(size=6), np.inf
        for _ in range(500):
            change = -(slope / K) * compliance @ b
            elastic = slope**2 / (2 * K) * b @ compliance @ b
            e, b_new = ground(sec, t - slope * change, U, kx)
            e += elastic
            if e < best[0]:
                best = (e, change)
            if abs(previous - e) < 1e-10:
                break
            previous, b = e, b_new
    return best


def frozen_gap(low, high, t, U, V=0.0):
    h = t * np.ones(6)
    return ground(low, h, U, V=V)[0] - ground(high, h, U, V=V)[0]


def relaxed_gap(low, high, t, beta, U, K, kx=0.0):
    return (relax(low, t, beta, U, K, kx)[0]
            - relax(high, t, beta, U, K, kx)[0])


def gap_formula(t, U):
    return U/2 + 2*t - np.sqrt(U**2/4 + U*t + 4*t**2)


# ---------- tests of the symmetric tetrahedron ----------
largest_error = 0.0
for t in (0.05, 0.3, 0.8, 3.0):
    for U in (0.5, 1.5, 6.0):
        exact = frozen_gap(doublet, quartet, t, U)
        largest_error = max(largest_error, abs(exact - gap_formula(t, U)))
        assert exact > 0
        assert abs(ground(quartet, t*np.ones(6), U)[0] - (U - 3*t)) < 1e-9
assert largest_error < 1e-9
ratio_small_t = frozen_gap(doublet, quartet, 0.01, 10.0) / 0.01
ratio_large_t = frozen_gap(doublet, quartet, 10.0, 0.1) / 0.1
assert abs(ratio_small_t - 1) < 0.01 and abs(ratio_large_t - 0.25) < 0.01
assert abs(frozen_gap(doublet, quartet, 0.4, 2.0, V=0.7)
           - frozen_gap(doublet, quartet, 0.4, 1.3)) < 1e-9

# ---------- test of the pairing energy without repulsion ----------
W_test = 0.002
pair_gain = -3.0 - relax(doublet, 1.0, 1.0, 0.0, 1.0 / W_test)[0]
assert abs(pair_gain / (2 * W_test) - 1) < 0.02

# ---------- worked example ----------
K = 4.0
compact = dict(t=0.3, beta=1.5, U=1.5)
extended = dict(t=0.8, beta=1.0, U=0.5)
cases = {"compact": compact, "extended": extended}
result = {}
for name, p in cases.items():
    e_low, change = relax(doublet, K=K, **p)
    e_high, change_high = relax(quartet, K=K, **p)
    start = ground(doublet, p["t"] * np.ones(6), p["U"])[0]
    result[name] = dict(
        W=(p["beta"] * p["t"])**2 / K,
        frozen=frozen_gap(doublet, quartet, p["t"], p["U"]),
        gain=start - e_low, gap=e_low - e_high, change=change,
        high_change=np.max(np.abs(change_high)),
        neutral_frozen=frozen_gap(singlet, triplet, p["t"], p["U"]),
        neutral=relaxed_gap(singlet, triplet, K=K, **p))
assert result["compact"]["gap"] > 0 > result["extended"]["gap"]
assert result["extended"]["frozen"] > 0     # the lattice is needed
assert result["extended"]["neutral"] < 0
assert max(r["high_change"] for r in result.values()) < 1e-3

# independent minimization over the twelve atomic coordinates
t_x, beta_x, U_x = extended["t"], extended["beta"], extended["U"]


def energy_of_positions(u):
    hop = t_x * (1 - beta_x * shape @ u)
    return ground(doublet, hop, U_x)[0] + 0.5 * K * u @ u


rng = np.random.default_rng(8)
direct = min(minimize(energy_of_positions, 0.1 * rng.normal(size=12),
                      method="BFGS").fun for _ in range(6))
relax_error = direct - relax(doublet, K=K, **extended)[0]
assert abs(relax_error) < 1e-3

# change only the hopping of the compact case
critical_t = brentq(lambda t: relaxed_gap(doublet, quartet, t,
                    compact["beta"], compact["U"], K), 0.3, 1.0, xtol=1e-3)

# ---------- dangling-bond pairs from density-functional theory ----------


def radical_pair(element, xh, shift=0.0):
    """Two XH3 radicals placed as two neighbours of the vacancy."""
    axis = (sites[0] - sites[1]) / distance
    atoms = []
    for s, sign in ((0, 0.5), (1, -0.5)):
        centre = sites[s] + sign * shift * axis
        atoms.append((element, centre))
        for other in range(4):
            if other != s:
                # back bonds are opposite to the other corner directions
                atoms.append(("H", centre - xh*corners[other]/np.sqrt(3)))
    mol = gto.M(atom=atoms, basis="6-31g*", spin=2, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = "pbe"
    mf.grids.level = 1
    mf.kernel()
    assert mf.converged
    n_up = mol.nelec[0]
    hopping = (mf.mo_energy[0][n_up-1] - mf.mo_energy[0][n_up-2])/2*HARTREE
    if shift:
        return hopping
    pair = mf.mo_coeff[0][:, n_up-2:n_up]
    local = pair @ np.array([[1, 1], [1, -1]]) / np.sqrt(2)
    w, v = np.linalg.eigh(mol.intor("int1e_ovlp"))
    root = (v * np.sqrt(w)) @ v.T
    end = mol.aoslice_by_atom()[3, 3]
    weight = np.sum((root @ local[:, 0])[:end]**2)
    home = 0 if weight > 0.5 else 4
    weight = max(weight, 1 - weight)
    assert weight > 0.8
    with mol.with_common_orig(mol.atom_coord(home)):
        r2 = mol.intor("int1e_r2")
    size = np.sqrt(local[:, 0] @ r2 @ local[:, 0]) * BOHR
    eri = ao2mo.kernel(mol, local, compact=False).reshape(2, 2, 2, 2)*HARTREE
    return dict(t=hopping, size=size, weight=weight, U=eri[0, 0, 0, 0],
                V=eri[0, 0, 1, 1], kx=eri[0, 1, 0, 1])


screening = 6.5
radicals = {}
for element, xh in (("C", 1.09), ("Si", 1.48)):
    r = radical_pair(element, xh)
    step = 0.15
    near, far = (radical_pair(element, xh, s) for s in (-step, step))
    r["beta"] = np.log(near / far) / (2 * step)
    r["Ueff"] = (r["U"] - r["V"]) / screening
    r["gaps"] = [relaxed_gap(doublet, quartet, r["t"], r["beta"],
                             r["Ueff"], k) for k in (4.0, 8.0)]
    radicals[element] = r
assert radicals["Si"]["size"] > radicals["C"]["size"]
assert radicals["Si"]["t"] > radicals["C"]["t"]
assert radicals["Si"]["Ueff"] < radicals["C"]["Ueff"]

# ---------- printed numbers ----------
print(f"neighbour distance from vacancy {bond_length:.2f} A")
print(f"distance between dangling-bond atoms {distance:.3f} A")
print(f"spring constant K {K:.1f} eV/A^2")
print(f"gap formula, largest error {largest_error:.1e} eV")
print(f"gap/t at t/U=0.001: {ratio_small_t:.4f}")
print(f"gap/U at t/U=100: {ratio_large_t:.4f}")
print(f"pairing gain/(2W) at U=0: {pair_gain/(2*W_test):.4f}")
print(f"direct minus iterative minimum {relax_error*1000:.4f} meV")
print("gaps below: low spin minus high spin")
for name, el, mass in (("compact", "C", 12.011), ("extended", "Si", 28.086)):
    p, r = cases[name], result[name]
    print(f"{name}: t {p['t']} eV, U {p['U']} eV, beta {p['beta']} /A")
    print(f"  W {r['W']:.4f} eV, 4W/U {4*r['W']/p['U']:.3f}")
    print(f"  5 electrons, frozen gap {r['frozen']:.4f} eV")
    print(f"  doublet relaxation gain {r['gain']:.4f} eV")
    print(f"  5 electrons, relaxed gap {r['gap']:.4f} eV")
    print("  doublet distances (A)",
          " ".join(f"{d:.3f}" for d in np.sort(distance + r["change"])))
    print(f"  4 electrons, frozen gap {r['neutral_frozen']:.4f} eV")
    print(f"  4 electrons, relaxed gap {r['neutral']:.4f} eV")
    kx = radicals[el]["kx"] / screening
    with_kx = relaxed_gap(doublet, quartet, K=K, kx=kx, **p)
    print(f"  5-el. gap with exchange {kx:.4f} eV: {with_kx:.4f} eV")
    nonlinear = p["beta"] * np.max(np.abs(r["change"]))
    print(f"  largest relative hopping change {nonlinear:.3f}")
    omega = np.sqrt(K * const.e * 1e20 / (mass * const.atomic_mass))
    print(f"  vibrational quantum {const.hbar*omega/const.e*1000:.1f} meV")
print(f"compact case, critical hopping {critical_t:.3f} eV")
print(f"thermal energy at 300 K {const.k*300/const.e*1000:.1f} meV")
print(f"radical pairs, PBE/6-31G*; screening factor {screening}")
for el, r in radicals.items():
    print(f"{el}H3 pair: orbital rms radius {r['size']:.3f} A")
    print(f"  weight on own radical {r['weight']:.3f}")
    print(f"  t {r['t']:.3f} eV, beta {r['beta']:.3f} /A")
    print(f"  bare U {r['U']:.2f} eV, bare V {r['V']:.2f} eV")
    print(f"  bare direct exchange {r['kx']:.4f} eV")
    print(f"  screened U-V {r['Ueff']:.3f} eV")
    print(f"  5-el. relaxed gap, K=4 eV/A^2: {r['gaps'][0]:.4f} eV")
    print(f"  5-el. relaxed gap, K=8 eV/A^2: {r['gaps'][1]:.4f} eV")
print("all assertions hold")
```

It prints:

```
neighbour distance from vacancy 1.89 A
distance between dangling-bond atoms 3.086 A
spring constant K 4.0 eV/A^2
gap formula, largest error 1.0e-13 eV
gap/t at t/U=0.001: 0.9970
gap/U at t/U=100: 0.2495
pairing gain/(2W) at U=0: 1.0017
direct minus iterative minimum -0.0000 meV
gaps below: low spin minus high spin
compact: t 0.3 eV, U 1.5 eV, beta 1.5 /A
  W 0.0506 eV, 4W/U 0.135
  5 electrons, frozen gap 0.1785 eV
  doublet relaxation gain 0.0119 eV
  5 electrons, relaxed gap 0.1665 eV
  doublet distances (A) 3.020 3.075 3.075 3.075 3.075 3.199
  4 electrons, frozen gap -0.0992 eV
  4 electrons, relaxed gap -0.0765 eV
  5-el. gap with exchange 0.0052 eV: 0.1816 eV
  largest relative hopping change 0.168
  vibrational quantum 37.3 meV
extended: t 0.8 eV, U 0.5 eV, beta 1.0 /A
  W 0.1600 eV, 4W/U 1.280
  5 electrons, frozen gap 0.1115 eV
  doublet relaxation gain 0.2416 eV
  5 electrons, relaxed gap -0.1301 eV
  doublet distances (A) 2.862 2.862 2.933 3.159 3.159 3.542
  4 electrons, frozen gap -0.0166 eV
  4 electrons, relaxed gap -0.1848 eV
  5-el. gap with exchange 0.0186 eV: -0.0748 eV
  largest relative hopping change 0.456
  vibrational quantum 24.4 meV
compact case, critical hopping 0.623 eV
thermal energy at 300 K 25.9 meV
radical pairs, PBE/6-31G*; screening factor 6.5
CH3 pair: orbital rms radius 1.054 A
  weight on own radical 0.992
  t 0.620 eV, beta 1.447 /A
  bare U 15.64 eV, bare V 5.48 eV
  bare direct exchange 0.0335 eV
  screened U-V 1.562 eV
  5-el. relaxed gap, K=4 eV/A^2: 0.0595 eV
  5-el. relaxed gap, K=8 eV/A^2: 0.2297 eV
SiH3 pair: orbital rms radius 1.628 A
  weight on own radical 0.955
  t 1.497 eV, beta 1.050 /A
  bare U 10.11 eV, bare V 5.57 eV
  bare direct exchange 0.1208 eV
  screened U-V 0.698 eV
  5-el. relaxed gap, K=4 eV/A^2: -1.3501 eV
  5-el. relaxed gap, K=8 eV/A^2: -0.3710 eV
all assertions hold
```
